# Separating GeHn+ Fragments in Germane Mass Spectra by Nonnegative Least Squares

**Two channels that need no algorithm**

Suppose a germane mass spectrum contained the ions Ge+ and GeH+ and nothing else. Natural germanium has isotopes of mass number 70, 72, 73, 74 and 76. Channel $m/z=70$ then holds $^{70}$Ge+ alone, because no isotope is lighter. Channel 71 holds $^{70}$GeH+ alone, because there is no natural $^{71}$Ge. Each is the same share of its fragment, so the ratio of the two net counts is the abundance ratio.

GeH2+, GeH3+ and GeH4+ leave these two channels untouched but overlap everywhere from 72 to 78. Let $x_n$ be the number of detected GeH$_n$+ ions and $a_k$ the isotope fractions:

$$a_{70}=0.2052,\; a_{72}=0.2745,\; a_{73}=0.0776,\; a_{74}=0.3652,\; a_{76}=0.0775 .$$

A GeH$_n$+ ion appears in channel $m$ if its germanium has mass number $m-n$. The mean net signal is therefore

$$y_m=\sum_{n=0}^{4}A_{mn}x_n,\qquad A_{mn}=a_{m-n},\qquad m=70,\dots,80 .$$

This assumes the same isotope composition in every fragment, pure $^1$H, no leakage between channels, equal transmission at all masses, and no other gas with peaks in this range. The wanted quantities are the fractions $f_n=x_n/\sum_j x_j$. They describe detected ions, not neutral species in the gas.

**Stripping, and what it wastes**

The two-channel argument extends upward. Once $x_0$ and $x_1$ are known, their share of channel 72 can be subtracted, and so on:

$$x_2=\frac{y_{72}-a_{72}x_0}{a_{70}},\qquad x_3=\frac{y_{73}-a_{73}x_0-a_{72}x_1}{a_{70}},$$

$$x_4=\frac{y_{74}-a_{74}x_0-a_{73}x_1-a_{72}x_2}{a_{70}} .$$

Take a synthetic spectrum with $N=10^5$ signal ions, true fractions of 20, 15, 35, 30 and 0 percent, a known mean background of $b=100$ counts per channel, and Poisson noise. Channels 70 to 74 gave 4161, 3150, 13017, 12041 and 18542 counts. After subtraction of $b$,

$$x_0=\frac{4061}{0.2052}=19790,\qquad x_1=\frac{3050}{0.2052}=14864,$$

$$x_2=\frac{12917-5432}{0.2052}\approx 36470,\qquad x_3=\frac{11941-1536-4080}{0.2052}\approx 30820,$$

$$x_4=\frac{18442-7227-1153-10012}{0.2052}\approx 240 .$$

The last numerator is about 50 counts, left over from a channel whose own Poisson noise is $\sqrt{18176}\approx135$ counts. With the errors of the earlier steps added, the standard deviation of $x_4$ is 0.99 % of all ions, about 990 ions. The value 240 says almost nothing.

Yet the spectrum holds a much better witness. Channel 80 can contain $^{76}$GeH4+ and no other fragment. It gave 95 counts, so it suggests

$$x_4=\frac{95-100}{0.0775}\approx-65,\qquad \text{standard deviation}\ \frac{\sqrt{100}}{0.0775}\approx129 .$$

This is nearly eight times sharper than stripping, but the estimate is negative, which no ion count can be. The two faults set the design: use all eleven channels, and admit only $x_n\ge0$.

**The constrained problem and its solution**

Let $y$ now denote the measured net counts. We minimize

$$\Phi(x)=\tfrac12|y-Ax|^2\quad\text{subject to}\quad x_n\ge0 .$$

The first five rows of $A$ form a lower triangular block with $a_{70}$ on the diagonal. Its determinant is $a_{70}^5>0$, so the columns of $A$ are independent and the smallest singular value $s_{\min}$ is positive. Hence $\Phi$ grows without limit as $|x|$ grows, and a minimum exists.

Define $w=A^T(y-Ax)$, the negative gradient of $\Phi$. At a minimum, a component with $x_n>0$ can move both ways, so $w_n=0$. A component with $x_n=0$ can only increase, so $w_n\le0$. These conditions are also sufficient. For any other admissible $z$, expansion of the square gives

$$\Phi(z)=\Phi(x)-w^T(z-x)+\tfrac12|A(z-x)|^2 .$$

Since $w^Tx=0$ and $w^Tz\le0$, the middle term is not negative. The last is positive for $z\ne x$. The minimum is therefore unique.

An active-set method finds it:

1. Start with $x=0$ and an empty support (the set of fragments allowed to be nonzero).
2. Compute $w$. If no fragment outside the support has $w_n>0$, stop.
3. Add the fragment $k$ with the largest $w_k$, and solve ordinary least squares on the enlarged support. Call the result $s$.
4. If all components of $s$ on the support are positive, set $x=s$ and return to step 2.
5. Otherwise move from $x$ towards $s$ until the first component reaches zero, remove that fragment, solve again on the reduced support, and return to step 4.

The new fragment enters with the right sign. On the enlarged support $A^T(y-As)=0$, so $A^TA(s-x)=w$ there. Multiply by $(s-x)^T$. On the old support $w=0$, and $x_k=0$, so

$$|A(s-x)|^2=s_kw_k\quad\Rightarrow\quad s_k>0 .$$

The first move thus has positive length and lowers $\Phi$, and later moves cannot raise it. Each return to step 2 is the minimum on its support with a lower $\Phi$ than before, so no support repeats. There are 32 supports, and the search ends.

The method was tested on 200 random spectra, with true components between 0 and 1 and noise of standard deviation 0.1 per channel. It agreed with an exhaustive search over all supports each time; 163 of the solutions had at least one component at zero.

**How much can noise be amplified?**

Let the data be $y=Ax+e$, with true $x\ge0$ and arbitrary noise $e$, and let $\hat x$ be the fit. Write $p=A\hat x$ and $q=Ax$. The optimality conditions at $\hat x$ give

$$(y-p)^T(q-p)=w^T(x-\hat x)=w^Tx\le0 .$$

Insert $y=q+e$:

$$|q-p|^2\le e^T(p-q)\le|e|\,|p-q| .$$

Thus $|A(\hat x-x)|\le|e|$. Since $|Av|\ge s_{\min}|v|$ for every $v$,

$$|\hat x-x|\le\frac{|e|}{s_{\min}} .$$

The constraint does not worsen the guarantee of ordinary least squares. For the five germane columns the singular values run from 0.794 down to 0.212. The condition number is 3.75 and the largest gain is $1/0.212\approx4.7$. In 1000 random trials the error reached at most 0.82 of the bound. The bound is attained when all $x_n$ are safely positive and the noise lies along the left singular vector of $s_{\min}$, because the fit is then linear; this case was tested too.

The weakest direction in $x$ is $(-0.45,-0.02,0.77,-0.02,-0.45)$. If all channels carry equal noise, the data distinguish least well between GeH2+ and a mixture of Ge+ and GeH4+. With the counting noise of the example and the weights introduced below, the confusion is mainly between GeH2+ and Ge+.

For the example, the Poisson variances add up to 101100, so the rms length of $e$ is 318 counts. An equal-weight fit then has an rms error of at most $318\times4.72\approx1500$ ions, or 1.5 % of the total. This is a ceiling, not an estimate.

A second case shows what the small number of fragments contributes. Let a formal series have arbitrarily many members, one mass unit apart, with the same isotope pattern. Define $\tilde x(\theta)=\sum_n x_ne^{in\theta}$ and $\tilde a(\theta)=\sum_k a_ke^{ik\theta}$. A convolution becomes a product, and Parseval's theorem gives

$$|Ax|^2=\frac1{2\pi}\int_{-\pi}^{\pi}|\tilde a|^2|\tilde x|^2d\theta\ \ge\ \min_\theta|\tilde a|^2\,|x|^2 .$$

The minimum of $|\tilde a|$ is 0.0439, so $s_{\min}$ cannot fall below this value for any number of columns. With 400 columns it is 0.0445, close to the floor. From 400 columns on, the noise gain therefore lies between 22 and 23. Five fragments keep it at 4.7.

**Weights from counting statistics**

Equal weights treat an error of 100 counts alike in channel 74, where it is ordinary, and in channel 80, where it is ten standard deviations. A Poisson count has a variance equal to its mean, $v_m=(Ax)_m+b$. Dividing row $m$ of $A$ and $y$ by $\sqrt{v_m}$ gives every channel unit noise and leaves the algorithm unchanged. The true $v_m$ is unknown, so a pilot fit with equal weights supplies it, and two weighted fits follow, each using variances from the fit before.

With $V=\mathrm{diag}(v_m)$ and the sign constraint ignored, the weighted solution is

$$u=CA^TV^{-1}y,\qquad C=(A^TV^{-1}A)^{-1}.$$

Its covariance is $CA^TV^{-1}\,V\,V^{-1}AC=C$. Stripping is also a linear estimate $By$ with $BA=I$. Write $B=CA^TV^{-1}+D$; then $DA=0$. The cross term in its covariance is $CA^TD^T=C(DA)^T=0$, so

$$BVB^T=C+DVD^T .$$

No diagonal element can be smaller than that of $C$. For known variances, stripping therefore cannot beat the weighted fit. In percent of all ions, the standard deviations for $n=0$ to 4 are

- stripping: 0.32, 0.28, 0.69, 0.66, 0.99;
- weighted least squares: 0.25, 0.22, 0.32, 0.25, 0.105.

For GeH4+ the ratio is 9.5. At a fixed ratio $b/N$, stripping would need about $9.5^2\approx90$ times as many ions for the same precision.

**The price of forbidding negative ions**

When the parent ion is absent, $x_4=0$, the true answer lies on the boundary. Suppose the other components are many standard deviations from zero and the noise is nearly Gaussian. Apart from a constant, the weighted objective is $\tfrac12(x-u)^TC^{-1}(x-u)$. If $u_4\ge0$, then $\hat x=u$. If $u_4<0$, the bound holds $\hat x_4$ at zero, and the gradient may be nonzero in that component alone:

$$C^{-1}(\hat x-u)=\lambda\,\epsilon_4\quad\Rightarrow\quad \hat x=u+\lambda C\epsilon_4,$$

where $\epsilon_4$ is the unit vector for GeH4+. The condition $\hat x_4=0$ fixes $\lambda=-u_4/C_{44}$. With $c=C\epsilon_4/C_{44}$, so that $c_4=1$, both cases read

$$\hat x=r+c\,\max(u_4,0),\qquad r=u-c\,u_4 .$$

The covariance of $r$ with $u_4$ is $C\epsilon_4-cC_{44}=0$, so for Gaussian noise they are independent, and $r$ has covariance $C-C_{44}cc^T$. A Gaussian variable of zero mean and variance $C_{44}$, with its negative values replaced by zero, has mean $\sqrt{C_{44}/2\pi}$ and mean square $C_{44}/2$. Its variance is $C_{44}(\tfrac12-\tfrac1{2\pi})$. Therefore

$$\langle\hat x\rangle-x=c\sqrt{\frac{C_{44}}{2\pi}},\qquad
\mathrm{cov}(\hat x)=C-\Big(\tfrac12+\tfrac1{2\pi}\Big)C_{44}\,cc^T .$$

The constraint reduces the scatter but creates a false mean signal. With $\sqrt{C_{44}}$ equal to 0.105 % of the ions, the false GeH4+ fraction is $0.105/\sqrt{2\pi}\approx0.042\,\%$. Simulation of 3000 spectra with the full procedure gave 0.040 %. In 6000 fits with known variances, half returned zero.

Averaging the fitted fractions of many short spectra leaves this bias in place. Adding the spectra first and fitting once reduces it. To judge whether GeH4+ is present, one should look at the unconstrained $u_4$ and its standard deviation, because a fitted zero carries no error bar of its own.

The weighted sum of squared residuals, $\chi^2$, changes too. Eleven channels and five free parameters give a mean of 6. When $u_4<0$, the bound adds $u_4^2\,c^TC^{-1}c=u_4^2/C_{44}$. This averages 1 over the negative half of the cases, hence $\tfrac12$ overall. The predicted mean is 6.5, and the 6000 fits gave 6.495.

**From ion numbers to fractions**

With $S=\sum_jx_j$, a small change gives

$$\delta f_n=\frac{\delta x_n}{S}-\frac{x_n}{S^2}\sum_j\delta x_j
=\sum_jJ_{nj}\,\delta x_j,\qquad J_{nj}=\frac{\delta_{nj}-f_n}{S}.$$

To first order the bias of $f$ is $J$ times that of $\hat x$, and its covariance is $J\,\mathrm{cov}(\hat x)J^T$. The synthetic spectrum gives, in percent:

| Ion | True | Fit | Predicted s.d. |
|---|---:|---:|---:|
| Ge+ | 20 | 20.24 | 0.24 |
| GeH+ | 15 | 14.89 | 0.22 |
| GeH2+ | 35 | 34.87 | 0.28 |
| GeH3+ | 30 | 29.99 | 0.23 |
| GeH4+ | 0 | 0.00 | 0.06 |

All errors are within about one standard deviation. This fit has $\chi^2=11.2$. With GeH4+ at its bound, the expected value is $6+1=7$ with a standard deviation of $\sqrt{14}\approx3.7$, so the excess is unremarkable.

If $b/N$ is held fixed, $V$ and $C$ grow as $N$ while $J$ falls as $1/N$. Bias and standard deviation of $f$ then both fall as $N^{-1/2}$. The simulated rms error of the whole vector $f$ was 1.56, 0.49 and 0.157 percentage points for $10^4$, $10^5$ and $10^6$ ions, close to the expected factor of 3.16 per decade.

**When counting longer stops helping**

Errors in the model do not shrink with $N$. Each was placed in a noise-free spectrum, which was then fitted with the unmodified $A$. The largest shifts of any fraction, in percentage points, were

- transmission rising by 1 % per mass unit: 1.04;
- 0.2 % of the germanium moved from $^{74}$Ge to $^{70}$Ge in the isotope table: 0.20;
- 0.3 % leakage into each neighbouring channel: 0.14;
- true background 10 % above the assumed one: 0.14;
- natural deuterium: 0.01;
- detector dead time of 20 ns, with 1 s per channel: 0.004.

The tilt dominates, and its action can be traced. Let transmission vary as $t^m$ with $t=1.01$, which matches the linear tilt to first order up to a common factor. Then

$$t^m\sum_na_{m-n}x_n=\sum_n\big(a_{m-n}t^{m-n}\big)\big(x_nt^n\big).$$

The largest shift, 1.04 points, is a loss of Ge+. The factor $t^n$ favours the heavier fragments. Relative to the mean hydrogen number $0.15+0.70+0.90=1.75$, it lowers Ge+ by $20\,\%\times0.01\times1.75=0.35$ points. The remaining 0.7 points come from the other factor, the distorted isotope pattern, which the fit misreads as a different mixture. The tilt raises $\chi^2$ by 5.6, only about one and a half times its normal scatter, so a single spectrum may not reveal it. The cure is to measure the relative transmission $T_m$ and fit with $T_mA_{mn}$.

For the parent ion, leakage and a background set too low are the largest of these effects. Each creates between 0.09 and 0.10 % of false GeH4+, about twice the bias from the constraint. Most of it comes from channel 80, which is nearly empty: a few stray counts there are divided by 0.0775. A background set too high pushes the estimate down instead, so it can hide a weak parent ion.

The example stands for a quadrupole gas analyser with electron-impact ionization at roughly 70 eV, where several germane fragments are comparable and the parent ion is nearly absent. The fractions are round model values in that regime, not measurements. The instrument errors are assumed rough sizes and vary with tuning. The transmission of a quadrupole generally depends on mass, so flat transmission should be checked, not taken for granted. A tilt of the assumed 1 % per mass unit moves a fraction by about one percentage point, nearly four times the largest counting error at $10^5$ ions. Under these conditions, calibrating the transmission gains more than counting longer. The complete numerical output follows.

## Computed results

```
isotope % 70,72,73,74,76: [20.52 27.45  7.76 36.52  7.75]
Ge atomic weight from table: 72.630 u
solver checks with an active bound: 163 of 200
singular values of A: [0.7945 0.6273 0.4178 0.2646 0.212 ]
condition number: 3.748
largest noise gain 1/s_min: 4.717
largest error/bound in 1000 random trials: 0.822
weakest direction, n=0..4: [-0.45  -0.015  0.771 -0.015 -0.45 ]
Fourier lower bound on s_min: 0.0439
s_min with 400 columns: 0.0445
signal ions 100000, background 100 counts/channel
m/z, mean counts, synthetic counts:
  70    4204.0    4161
  71    3178.0    3150
  72   12772.0   13017
  73   11925.5   12041
  74   18175.5   18542
  75   16529.0   16591
  76   16760.0   16616
  77   12218.5   12253
  78    2812.5    2823
  79    2425.0    2481
  80     100.0      95
ion: true %, one fit %, theory sd %, simulated sd %
  Ge+     20.0  20.240  0.2394  0.2415
  GeH+    15.0  14.894  0.2163  0.2160
  GeH2+   35.0  34.873  0.2783  0.2727
  GeH3+   30.0  29.993  0.2346  0.2316
  GeH4+    0.0   0.000  0.0611  0.0605
chi-square of this fit: 11.20
mean chi-square, known variances: 6.495
share of fits with GeH4+ = 0: 0.500
false mean GeH4+: theory 0.0418 %, simulated 0.0400 %
unconstrained sd of x_n, % of all ions, n=0..4:
  stripping     [0.316 0.275 0.694 0.658 0.993]
  least squares [0.25  0.222 0.32  0.253 0.105]
ions, simulated and theory rms error of f (%):
     10000   1.5599   1.5674
    100000   0.4915   0.4957
   1000000   0.1565   0.1567
effect: largest shift of f, false GeH4+ (%), chi2 rise
  natural deuterium: 0.0103, 0.0103, 0.000
  0.3 % leak to each neighbour: 0.1446, 0.0906, 0.024
  1 %/u transmission tilt: 1.0413, 0.0683, 5.577
  20 ns dead time: 0.0043, 0.0010, 0.001
  10 % background error: 0.1430, 0.0952, 0.244
  0.2 % moved from 74Ge to 70Ge: 0.2017, 0.0099, 0.810
largest neglected effect: 1 %/u transmission tilt
```
